# Exchange Narrowing of a Band Edge in a Uniform Carrier Gas

A device calculation for a heavily doped n-type layer needs a value for the band-gap narrowing, and two decisions come with it: which power of the carrier density to use, and whether the number entered is the shift of the conduction-band bottom or that of the Fermi level. Minority-carrier densities respond exponentially to this choice. Exchange in a uniform electron gas gives a definite answer to both questions: the bottom falls in proportion to the cube root of the density, and the Fermi level falls by half as much. Whether that answer suffices for a given layer depends on screening, temperature and dopant disorder, whose sizes can be estimated from the same starting point.

Let electrons of density \(n\) occupy \(g\) equivalent conduction valleys, with both spins equally filled. Each valley is at first isotropic, with effective mass \(m\), and the temperature is zero. The donors are replaced by a rigid uniform positive background, and the host crystal enters through its static relative permittivity \(\varepsilon\). Two electrons a distance \(r\) apart then interact through
\[
\frac{C}{r},\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon},\qquad v(q)=\frac{4\pi C}{q^2},
\]
where \(v(q)\) is the Fourier transform. Wave vectors are measured from the valley minimum.

In the Hartree–Fock approximation the many-electron state is a single determinant of plane waves. The direct Coulomb energy of the uniform electron charge cancels against the background. What remains of the interaction is exchange, which comes from the antisymmetry of the determinant and acts between electrons of equal spin. Exchange between different valleys needs a large momentum transfer, where \(v(q)\) is small; it is dropped here and estimated below. For one spin and one valley in a volume \(V\), with occupations \(f_{\mathbf k}\),
\[
E_x=-\frac{1}{2V}\sum_{\mathbf k\neq\mathbf k'}v(\mathbf k-\mathbf k')f_{\mathbf k}f_{\mathbf k'} .
\]
The factor one half prevents double counting of pairs. The energy shift of the state \(\mathbf k\) is the derivative of \(E_x\) with respect to \(f_{\mathbf k}\). Since \(f_{\mathbf k}\) appears in both positions of the double sum, the derivative cancels the one half. For a large volume,
\[
\Sigma(\mathbf k)=-\int_{\rm occ}\frac{d^3k'}{(2\pi)^3}\,\frac{4\pi C}{|\mathbf k-\mathbf k'|^2}.
\]

The integral becomes geometrical if \(\mathbf q=\mathbf k'-\mathbf k\) is written in spherical coordinates centred on \(\mathbf k\). The volume element \(q^2\,dq\,d\Omega\) cancels the \(1/q^2\) of the interaction. If \(\mathbf k\) lies inside a convex Fermi surface, the radial integral runs from zero to the distance \(R(\Omega)\) to that surface:
\[
\Sigma(\mathbf k)=-\frac{4\pi C}{8\pi^3}\int d\Omega\int_0^{R(\Omega)}dq
=-\frac{C}{2\pi^2}\int d\Omega\,R(\Omega)
=-\frac{2C}{\pi}\langle R\rangle .
\]
The brackets denote an average over directions, and the last step uses \(\int d\Omega\,R=4\pi\langle R\rangle\). The exchange shift is thus set by the mean distance to the Fermi surface. For a sphere of radius \(k_F\) that distance, seen from the centre, is \(k_F\), so
\[
\Sigma(0)=-\frac{2Ck_F}{\pi}.
\]

For other states let \(x=k/k_F\) and let \(u\) be the cosine of the angle between \(\mathbf q\) and \(\mathbf k\). The condition \(|\mathbf k+\mathbf q|=k_F\) is a quadratic equation for \(R\), with positive root
\[
\frac{R}{k_F}=-xu+\sqrt{1-x^2+x^2u^2}.
\]
The first term is odd in \(u\) and averages to zero. The second is even, so its average is
\[
F(x)=\int_0^1du\,\sqrt{1-x^2+x^2u^2}
=\frac12+\frac{1-x^2}{2x}\,\operatorname{arsinh}\frac{x}{\sqrt{1-x^2}} .
\]
Because \(\operatorname{arsinh}y=\ln(y+\sqrt{1+y^2})\), the inverse hyperbolic sine equals \(\ln[(1+x)/\sqrt{1-x^2}]=\tfrac12\ln[(1+x)/(1-x)]\). Hence
\[
\Sigma(k)=-\frac{2Ck_F}{\pi}F(x),\qquad
F(x)=\frac12+\frac{1-x^2}{4x}\ln\frac{1+x}{1-x}.
\]
The limits are \(F(0)=1\) and \(F(1)=\tfrac12\). A state at the bottom is surrounded by occupied states on all sides, while a state on the Fermi surface has them on one side. Exchange therefore does not shift the band rigidly.

The density follows from counting. A valley holds two spins, and each spin fills a sphere of volume \(4\pi k_F^3/3\) with \(V/(2\pi)^3\) states per unit volume of wave-vector space:
\[
n=2g\,\frac{1}{8\pi^3}\,\frac{4\pi k_F^3}{3}=\frac{gk_F^3}{3\pi^2},
\qquad k_F=\left(\frac{3\pi^2n}{g}\right)^{1/3}.
\]
At this order the carriers leave the valence edge in place, because exchange between conduction and valence states is neglected. The fall of the conduction-band bottom is then the gap narrowing:
\[
\boxed{\Delta E=\frac{2C}{\pi}\left(\frac{3\pi^2n}{g}\right)^{1/3}
=\frac{e^2}{2\pi^2\varepsilon_0\varepsilon}\left(\frac{3\pi^2n}{g}\right)^{1/3}.}
\]
The mass has dropped out: exchange depends on which plane waves are filled, not on their kinetic energy. More valleys at the same density mean smaller Fermi spheres and a smaller shift.

The counting was tested with a discrete sum over plane waves in a periodic cube of fixed size, including the Madelung correction for the excluded term \(\mathbf q=0\). Filling the states out to 8, 15 and 30 reciprocal-lattice steps gave shifts within 0.3% of the formula, and the exponent between the first and last filling was 0.3333.

Two other energies must be kept apart from \(\Delta E\). The Fermi level at fixed density falls by \(|\Sigma(k_F)|=Ck_F/\pi=\Delta E/2\). The exchange energy per electron follows by adding electrons at the Fermi surface one after another. Since \(\Sigma(k_F)\propto n^{1/3}\),
\[
\frac1n\int_0^n\Sigma(k_F)\,dn'=\frac34\Sigma(k_F)=-\frac{3Ck_F}{4\pi},
\]
which is three eighths of the shift at the bottom.

The word "leading" needs a regime. With the effective Bohr radius \(a^*=\hbar^2/(mC)\) and the Fermi energy \(E_F=\hbar^2k_F^2/2m\),
\[
\frac{\Delta E}{E_F}=\frac{2Ck_F}{\pi}\,\frac{2m}{\hbar^2k_F^2}=\frac{4}{\pi k_Fa^*}.
\]
The interaction becomes weak relative to the kinetic energy at high density. The first correction comes from screening. In the Thomas–Fermi description the screening wave number \(\kappa\) is fixed by the density of states at the Fermi level, \(dn/dE_F=3n/(2E_F)=gmk_F/(\pi^2\hbar^2)\):
\[
\kappa^2=4\pi C\frac{dn}{dE_F}=\frac{4gk_F}{\pi a^*},\qquad
\frac{\kappa}{k_F}=\sqrt{\frac{4g}{\pi k_Fa^*}} .
\]
Thus \(\kappa\propto n^{1/6}\), and \(\kappa/k_F\) tends to zero at high density.

The effect of screening on the band edges can be found in the random-phase approximation, where the gas responds through its dielectric function \(\epsilon(q,\omega)\). The correlation part of the interaction is \(W_c=v(1/\epsilon-1)\). To first order in \(W_c\), with energies measured from the Fermi level, the correlation self-energy of the state at \(k=0\) is
\[
\Sigma_c=\frac{i}{2\pi}\int\frac{d^3q}{(2\pi)^3}\int d\omega\,
\frac{W_c(q,\omega)}{-E_F+\omega-\xi_q+i\eta\,\mathrm{sgn}\,\xi_q},
\]
where \(\omega\) is an energy, \(\xi_q=\hbar^2q^2/2m-E_F\) and \(\eta\to0^+\). The propagator has its pole at \(\omega=\Delta_q=\hbar^2q^2/2m\), just above the real axis if the state \(q\) is occupied and just below it if empty. The singularities of \(W_c\) lie in the second and fourth quadrants, so the contour can be turned anticlockwise onto the imaginary axis. It crosses the pole for occupied states, which adds \(2\pi i\) times the residue \(W_c(q,\Delta_q)\); multiplied by \(i/2\pi\), this gives \(-W_c\). On the imaginary axis \(\omega=i\nu\) and \(d\omega=i\,d\nu\), so the integrand is \(-W_c/(i\nu-\Delta_q)=W_c(\Delta_q+i\nu)/(\Delta_q^2+\nu^2)\). The part odd in \(\nu\) vanishes, because \(W_c(q,i\nu)\) is even. The real energy shift is
\[
\Sigma_c=\int\frac{d^3q}{(2\pi)^3}\left[\int_{-\infty}^{\infty}\frac{d\nu}{2\pi}\,
\frac{\Delta_q\,W_c(q,i\nu)}{\Delta_q^2+\nu^2}
-\theta(k_F-q)\,\mathrm{Re}\,W_c(q,\Delta_q)\right].
\]

When \(\kappa\ll k_F\), the important momenta are \(q\sim\kappa\). The energies \(\Delta_q\) are then small compared with \(\hbar qv_F\), where \(v_F=\hbar k_F/m\), and the gas responds as if to a static charge: \(W_c\to-v(q)\kappa^2/(q^2+\kappa^2)\). The frequency integral of \(\Delta_q/(\Delta_q^2+\nu^2)\), divided by \(2\pi\), is one half. The momentum integral is
\[
\int\frac{d^3q}{(2\pi)^3}\,v(q)\frac{\kappa^2}{q^2+\kappa^2}
=\frac{2C}{\pi}\int_0^\infty\frac{\kappa^2\,dq}{q^2+\kappa^2}=C\kappa ,
\]
and cutting it off at \(k_F\) does not alter this leading value. The first term of \(\Sigma_c\) gives \(-C\kappa/2\), the energy gained as the gas rearranges around the electron. The second gives \(+C\kappa\), the exchange energy lost because the interaction is screened. The conduction edge therefore moves up by \(C\kappa/2\).

A single test hole in the valence band is also surrounded by rearranged charge, but its own band contains no other holes. The occupied-state term is absent, and the hole's energy changes by \(-C\kappa/2\). Lowering the energy of a hole raises the valence edge on the electron energy scale. The gap is the energy needed to add an electron and a hole, so its change is
\[
\Delta E_g=-\frac{2Ck_F}{\pi}+\frac{C\kappa}{2}-\frac{C\kappa}{2}+\ldots
\]
The two shifts proportional to \(n^{1/6}\) cancel in the gap, though not in either edge alone. Nor do they cancel in the distance from the Fermi level to the valence edge, which governs minority holes: correlation at the Fermi level has no term of order \(C\kappa\), so the hole's \(-C\kappa/2\) remains.

A numerical evaluation with the full dynamic response tests these limits. At \(\kappa/k_F=0.001\), for an electron-to-hole mass ratio of 0.378, the electron and hole shifts were \(+1.007\) and \(-0.996\) in units of \(C\kappa/2\). The magnitude of their sum fell steadily as \(\kappa/k_F\) was reduced from 0.1 through 0.01 to 0.001. At 0.1 the total narrowing was already 0.989 of the exchange value. Within this approximation the cube-root law is the high-density limit for a uniform gas.

Ellipsoidal valleys change the coefficient but not the exponent. The geometrical formula still holds, with \(\langle R\rangle\) now the direction average of the Fermi radius \(k_F(\Omega)\). The volume enclosed is \((4\pi/3)\langle k_F(\Omega)^3\rangle\), which the density fixes at \((4\pi/3)k_F^3\). Since the mean of a positive quantity cannot exceed the cube root of the mean of its cube, \(\langle k_F(\Omega)\rangle\le k_F\). Mass anisotropy therefore reduces the exchange shift at fixed density and isotropic permittivity.

Temperature changes the occupations. For an isotropic valley the shift at the bottom becomes \(-(2C/\pi)\int_0^\infty f(k)\,dk\). Put \(k_F=E_F=1\), so that energy is \(k^2\), and let \(t=k_BT/E_F\). Fixed density requires \(\int k^2f\,dk=\tfrac13\). The low-temperature expansion of this condition gives the chemical potential, \(\mu=1-\pi^2t^2/12\), and the same expansion of the exchange integral gives
\[
\int_0^\infty f\,dk=\sqrt\mu-\frac{\pi^2t^2}{24}
=1-\frac{\pi^2t^2}{12}+\ldots
\]
In the opposite, nondegenerate limit \(f\propto e^{-k^2/t}\), and integration by parts gives \(\int k^2f\,dk=(t/2)\int f\,dk\). The thermal factor is then \(2/(3t)\), so that
\[
|\Sigma(0)|\to\frac{2Ck_F}{\pi}\,\frac{2E_F}{3k_BT}\propto\frac{n}{T}.
\]
The cube root thus belongs to a degenerate gas; in a dilute warm gas the exchange shift is linear in density.

Real donors are discrete, and this limits the result more severely. Let singly charged donors sit at random, uncorrelated positions with density \(n\), each with the screened potential \(-4\pi C/(q^2+\kappa^2)\) in Fourier space. The mean potential cancels against the electrons, so the first shift of the state at \(k=0\) is of second order. For random positions the squared potentials of the donors add, and the edge is lowered by
\[
\delta=n\int\frac{d^3q}{(2\pi)^3}\,\frac{(4\pi C)^2}{(q^2+\kappa^2)^2}\,\frac{2m}{\hbar^2q^2}
=\frac{16nC^2m}{\hbar^2}\int_0^\infty\frac{dq}{(q^2+\kappa^2)^2}
=\frac{4\pi nC^2m}{\hbar^2\kappa^3},
\]
since the last integral is \(\pi/(4\kappa^3)\). A hole is lowered by the same expression with its own mass, because the sign of the potential is squared. As \(\kappa^3\propto n^{1/2}\), this expression grows as \(n^{1/2}\), faster than exchange. It holds only while the local potential is weak compared with \(\hbar^2\kappa^2/2m\), the kinetic energy of confinement to about one screening length. The spread of the local potential follows from the same assumptions:
\[
U_{\rm rms}^2=n\int d^3r\,\frac{C^2e^{-2\kappa r}}{r^2}=\frac{2\pi nC^2}{\kappa}.
\]

Hence \(U_{\rm rms}\propto n^{5/12}\), while \(\hbar^2\kappa^2/2m\propto n^{1/3}\). At very high density the second-order expression therefore fails, and each band edge follows the local potential, with a spread of about \(U_{\rm rms}\). This spread still grows faster than exchange. The cube-root term is thus the leading one for the uniform gas, but not for the band edges of a randomly doped crystal at arbitrarily high density.

Consider a heavily implanted and annealed n-type layer in the regime of 4H-SiC. The parameters are rough typical values: three valleys, masses of 0.6, 0.3 and 0.3 free-electron masses, a hole mass of 1, and a static permittivity of 10. The active carrier density is \(10^{20}\ \mathrm{cm^{-3}}\), or \(0.1\ \mathrm{nm^{-3}}\), a high value for this material. Higher conduction bands are left out, although the second one in 4H-SiC lies only about 0.1 eV above the first and could hold up to about a tenth of the electrons at room temperature. The Fermi wave number is
\[
k_F=\left(\frac{3\pi^2\times0.1}{3}\right)^{1/3}\mathrm{nm^{-1}}=0.996\ \mathrm{nm^{-1}} .
\]
With \(C=1.440/10=0.1440\) eV nm,
\[
\Delta E=\frac2\pi\times0.1440\times0.996\ \mathrm{eV}=0.091\ \mathrm{eV}=91\ \mathrm{meV}.
\]
The Fermi level falls by 46 meV. At 300 K, where \(k_BT=25.9\) meV, the density of nondegenerate holes at fixed electron density depends on the distance from the Fermi level to the valence edge. Using the zero-temperature shifts, exchange raises the hole density by \(e^{46/25.9}\approx6\); thermal smearing of the occupations reduces this factor to about 5. Entering the bottom shift as a rigid displacement of the whole band would give \(e^{91/25.9}\approx34\). For the exchange part of the effect on minority carriers in a degenerate layer, a model with a rigid band should therefore take the Fermi-level shift. Exchange is not the whole effect at this density. In the zero-temperature random-phase approximation, correlation lowers the Fermi level by a further 16 meV and raises the valence edge by 58 meV. The distance between them then falls by about 120 meV, and the hole density rises by a factor of order 100. The 46 meV alone is not a value to enter in a device model.

The density-of-states mass is 0.378, which gives \(a^*=1.40\) nm and \(E_F=100\) meV. Exchange is thus nearly as large as the Fermi energy. The screening wave number is \(1.65\ \mathrm{nm^{-1}}\), so \(\kappa/k_F=1.66\), far from the regime in which the law was shown to be the limit. The random-phase calculation raises the electron energy by 33 meV and lowers the hole energy by 58 meV. The gap narrowing becomes \(91-33+58=116\) meV, or 1.27 times the exchange value. The weak-screening estimate \(C\kappa/2\) would be 119 meV for each shift, so neither its size nor its cancellation carries over to this density.

The density dependence changes as well. With all other parameters fixed, the random-phase narrowing has a local exponent of 0.26 near \(10^{20}\ \mathrm{cm^{-3}}\). From \(2\times10^{19}\) to \(2\times10^{20}\ \mathrm{cm^{-3}}\) it rises from 77 to 139 meV, a factor of 1.8, while exchange rises from 53 to 115 meV, a factor of 2.2. These are zero-temperature values; at \(2\times10^{19}\ \mathrm{cm^{-3}}\) and 300 K, \(k_BT/E_F=0.76\), the gas is only weakly degenerate, and thermal occupation multiplies the exchange shift by about 0.63. A coefficient fitted at one density with the exponent held at one third would absorb part of the correlation energy and would drift with density. The random-phase figures are themselves approximate: they use isotropic masses, one valence band and unshifted band energies in the propagators, and they omit vertex corrections.

Of the remaining corrections, some are small. Thermal occupation multiplies the exchange shift by 0.93 with the free-electron dispersion (0.97 if the occupations use the exchange-widened band), and mass anisotropy by 0.99. Exchange across the Brillouin zone can be estimated by taking full overlap of the Bloch functions, no screening even by the host, and a momentum transfer equal to the distance from the zone centre to M, \(11.8\ \mathrm{nm^{-1}}\). This gives about 4 meV between valleys, which lowers the conduction edge further, and about 6 meV between conduction and valence states, which lowers the valence edge and so opposes the narrowing. The choice of permittivity matters more. The static value assumes that the ions follow the electrons, which is doubtful here: the plasma energy is about 190 meV, above the longitudinal optical phonon energy of SiC, roughly 120 meV. With a rough high-frequency value of 6.6, exchange alone would be 138 meV; this shows the sensitivity to lattice lag and is not a corrected result.

In a real implanted layer the uniform background is a poor assumption. At the example density, with the Thomas–Fermi screening used above, the second-order donor shifts are 29 meV for the electron and 76 meV for the hole, and the rms potential is 89 meV. Thomas–Fermi screening is too strong at \(\kappa/k_F=1.66\); the static Lindhard function raises the shifts by 16% and the rms potential by 13%. The two shifts together exceed the exchange shift, and the rms potential nearly equals it. For the hole, \(\hbar^2\kappa^2/2m\) with its own mass is only about 100 meV, close to the rms potential. For the electron it is 274 meV, and since the ratio of the two energies grows only as \(n^{1/12}\), the electron does not reach the local-potential regime at any attainable doping. Second-order perturbation theory therefore gives the scale of the disorder effect rather than a dependable correction, and a sharp band edge is itself an idealization. Compensating centres left by incomplete annealing add scatterers without adding carriers: for singly charged, uncorrelated centres at fixed \(n\) and \(\kappa\), the second-order shift grows in proportion to their total density. Incomplete activation also enters the exchange term directly, because \(n\) is the density of carriers and not of implanted atoms. If half the dopants are active, using the full dopant density overestimates the exchange narrowing by a factor \(2^{1/3}=1.26\). In a layer with a depth profile the formula can be applied locally where the density changes little over a distance of about \(3/k_F\), here 3 nm, within which the exchange shift at the band bottom builds up to about its full value. The contribution from distances below \(r\) is the fraction \(1-\sin(k_Fr)/(k_Fr)\), which still oscillates by about 20% at \(4.5/k_F\), so this length is only a rough scale. The numerical output gives the remaining intermediate values.

## Values computed for the example and the checks

```
TESTS
box Madelung constant (box side 1): 2.83730
exponent of density from box sum: 0.33332
weak coupling: kappa/kF, electron and hole correlation in units of
C*kappa/2, RPA gap narrowing / exchange
  0.100  +1.0199  -0.8839  0.989317
  0.010  +1.0281  -0.9754  0.999587
  0.001  +1.0072  -0.9956  0.999991
EXAMPLE INPUTS (rough, regime of n-type 4H-SiC)
carrier density: 1.0e+20 cm^-3; valleys: 3
masses: 0.6, 0.3, 0.3; hole: 1.0 (free mass)
permittivity static, fast: 10.0, 6.6
lattice constant: 0.307 nm; temperature: 300 K
EXAMPLE RESULTS
e^2/(4 pi eps0): 1.43996 eV nm; C: 0.14400 eV nm
density-of-states mass per valley: 0.3780 free mass
effective Bohr radius: 1.4000 nm; r_s: 0.9546
kF: 0.9956 nm^-1; kappa: 1.6482 nm^-1
kappa/kF: 1.6554
n^(1/3) * Bohr radius: 0.6498
Fermi energy: 99.92 meV; kT: 25.85 meV
exchange narrowing at band bottom: 91.27 meV
exchange lowering at Fermi level: 45.64 meV
NEGLECTED EFFECTS
thermal factor on exchange: 0.9320
mass-anisotropy factor on exchange: 0.9895
exchange with fast permittivity: 138.29 meV
RPA correlation energy, electron: +33.45 meV
RPA correlation energy, hole: -58.34 meV
RPA gap narrowing, total: 116.16 meV
RPA total / exchange: 1.2727
local density exponent of RPA total: 0.2610
donor second-order lowering, electron: 28.87 meV
donor second-order lowering, hole: 76.38 meV
rms screened donor potential: 88.91 meV
zone-centre to M distance: 11.816 nm^-1
intervalley exchange, upper estimate: 4.32 meV
interband exchange, upper estimate: 6.48 meV
density (cm^-3), exchange (meV), RPA gap narrowing (meV)
  2e+19  53.38  76.88
  5e+19  72.44  97.09
  1e+20  91.27  116.16
  2e+20  114.99  139.44
```
